# Fast-Ion Stopping from an Undamped Plasmon Pole with Free-Electron Dispersion: a numerical check

```python
"""Stopping of a fast charge Z by an undamped plasmon-pole medium.

Result under test (Hartree atomic units):
    S = (Z^2 wp^2 / v^2) * arccosh(v^2 / wp)  ->  (Z^2 wp^2 / v^2) * ln(2 v^2 / wp)
for 1/eps = 1 + wp^2 / ((w + i0)^2 - wk^2),  wk^2 = wp^2 + k^4/4.
S: energy loss per length, v: speed, wp: plasma frequency,
k, w: wave number and frequency, wk: pole frequency.
The example is a proton in InP; inner shells are estimated separately.
"""
import numpy as np
from scipy.constants import physical_constants, fine_structure
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import spherical_jn
from pyscf import gto, scf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
PROTON_MASS = physical_constants["proton-electron mass ratio"][0]
DALTON = (physical_constants["atomic mass constant"][0]
          / physical_constants["electron mass"][0])
FORCE_UNIT = HARTREE_EV / BOHR_NM  # eV/nm per atomic unit of force


def pole_frequency(k, wp, beta2=0.0):
    return np.sqrt(wp**2 + beta2 * k**2 + k**4 / 4)


def inverse_epsilon(k, w, wp, width):
    return 1 + wp**2 / (w * (w + 1j * width) - pole_frequency(k, wp)**2)


def stopping_log(v, wp):
    return np.arccosh(np.maximum(v**2 / wp, 1.0))


def damped_log(v, wp, width):
    """Double integral of the loss function with finite pole width.

    The frequency is mapped to an angle that spreads out the narrow peak.
    """
    log_k = np.linspace(np.log(1e-3), np.log(1e2), 24001)
    k = np.exp(log_k)
    wk = pole_frequency(k, wp)
    w_top = k * v
    angle_top = np.arctan2(width, wk**2 / w_top - w_top)
    inner = np.zeros_like(k)
    for node, weight in zip(*np.polynomial.legendre.leggauss(160)):
        angle = angle_top * (node + 1) / 2
        x = -width / np.tan(angle)
        w = wk * np.exp(np.arcsinh(x / (2 * wk)))
        jacobian = w / np.sqrt(x**2 + 4 * wk**2) * width / np.sin(angle)**2
        loss = np.imag(-inverse_epsilon(k, w, wp, width))
        inner += weight * angle_top / 2 * w * loss * jacobian
    return 2 / (np.pi * wp**2) * trapezoid(inner, log_k)


def limits_by_search(dispersion, v, wp):
    """Numerical roots of k v = wk on both sides of sqrt(2 wp)."""
    middle = np.sqrt(2 * wp)

    def mismatch(k):
        return k * v - dispersion(k)
    return (brentq(mismatch, 1e-7, middle, xtol=1e-13),
            brentq(mismatch, middle, 10 * v, xtol=1e-13))


# Test case with round parameters
wp_test, v_test = 0.5, 1.2

# Retarding force in the time domain: share of dk/k at one wave number
time = np.linspace(0, 4000, 200001)
decay = 0.004  # slow decay; it leaves errors of order one per cent
time_shares = []
for k in (0.3, 1.0, 3.0):
    wk = pole_frequency(k, wp_test)
    signal = (spherical_jn(1, k * v_test * time) * np.sin(wk * time)
              * np.exp(-decay * time))
    share = 2 / np.pi * k**2 * v_test**2 / wk * trapezoid(signal, time)
    time_shares.append(share)
    assert abs(share - float(wk < k * v_test)) < 0.02

# Sum rule that fixes the strength of the pole
def energy_weighted_loss(w):
    return w * np.imag(-inverse_epsilon(1.0, w, wp_test, 0.05))


peak = pole_frequency(1.0, wp_test)
sum_rule = (quad(energy_weighted_loss, 0, 5, points=[peak], limit=300)[0]
            + quad(energy_weighted_loss, 5, np.inf, limit=300)[0])
sum_ratio = sum_rule / (np.pi * wp_test**2 / 2)
assert abs(sum_ratio - 1) < 1e-5

# Full double integral, extrapolated linearly to zero width
log_narrow = damped_log(v_test, wp_test, 0.005)
log_wide = damped_log(v_test, wp_test, 0.010)
log_limit = 2 * log_narrow - log_wide
log_formula = stopping_log(v_test, wp_test)
assert abs(log_limit - log_formula) < 1e-3  # second order in the width

# Threshold: lowest phase speed of the pole
k_scan = np.linspace(0.05, 10, 200001)
slowest = np.min(pole_frequency(k_scan, wp_test) / k_scan)
assert abs(slowest**2 - wp_test) < 1e-6

# InP: rough lattice constant, eight valence electrons per formula unit
lattice_nm, valence = 0.587, 8
optical_epsilon, width_ev = 9.6, 4.0
units_density = 4 / (lattice_nm / BOHR_NM)**3
density = valence * units_density
wp = np.sqrt(4 * np.pi * density)
fermi_speed = (3 * np.pi**2 * density)**(1 / 3)
beta2 = 0.6 * fermi_speed**2
energy_mev = 1.0
v = np.sqrt(2 * energy_mev * 1e6 / HARTREE_EV / PROTON_MASS)
log_value = stopping_log(v, wp)
log_leading = np.log(2 * v**2 / wp)
stopping = wp**2 / v**2 * log_value

# Limits found by root search, for three dispersions with the same ends
k_low, k_high = limits_by_search(lambda k: pole_frequency(k, wp), v, wp)
assert abs(np.log(k_high / k_low) - log_value) < 1e-8
assert abs(k_low * k_high / (2 * wp) - 1) < 1e-8
assert abs((log_leading - np.log(k_high / k_low))
           * 4 * v**4 / wp**2 - 1) < 0.01
dispersions = {
    "sum of squares": lambda k: pole_frequency(k, wp),
    "wp + k^2/2": lambda k: wp + k**2 / 2,
    "with electron motion": lambda k: pole_frequency(k, wp, beta2),
}
search_logs = {}
for name, dispersion in dispersions.items():
    low, high = limits_by_search(dispersion, v, wp)
    search_logs[name] = np.log(high / low)
    low, high = limits_by_search(dispersion, 30.0, wp)
    assert abs(np.log(high / low) - np.log(2 * 30.0**2 / wp)) < 1e-3
log_motion = np.arccosh((v**2 - beta2) / wp)
assert abs(search_logs["with electron motion"] - log_motion) < 1e-8

# Plasmon dispersion from the random-phase dielectric function
k_small = 0.05
nodes, weights = np.polynomial.legendre.leggauss(64)
q = fermi_speed * nodes
transfer = q * k_small + k_small**2 / 2


def random_phase_epsilon(w):
    response = np.sum(weights * fermi_speed * (fermi_speed**2 - q**2)
                      / (4 * np.pi**2) * 2 * transfer / (w**2 - transfer**2))
    return 1 - 4 * np.pi / k_small**2 * response


plasmon = brentq(random_phase_epsilon, 0.9 * wp, 1.2 * wp, xtol=1e-14)
beta2_found = (plasmon**2 - wp**2) / k_small**2
assert abs(beta2_found / beta2 - 1) < 0.01  # next term is of order k^2

# Smaller neglected effects, as changes of the logarithm
wp_gap = wp / np.sqrt(1 - 1 / optical_epsilon)
change_gap = stopping_log(v, wp_gap) - log_value
change_damping = damped_log(v, wp, width_ev / HARTREE_EV) - log_value
change_motion = log_motion - log_value
nuclear_ratio = (49**2 / 114.8 + 15**2 / 31.0) / DALTON / valence

# Inner shells: Hartree-Fock densities of the closed-shell ions
radius = np.geomspace(1e-5, 20, 3000)


def ion_density(symbol, charge):
    basis = [[l, [0.1 * 2.5**i, 1.0]]
             for l, count in ((0, 18), (1, 13), (2, 10)) for i in range(count)]
    ion = gto.M(atom=symbol + " 0 0 0", basis={symbol: basis},
                charge=charge, spin=0, verbose=0)
    field = scf.RHF(ion)
    field.conv_tol = 1e-8
    field.kernel()
    assert field.converged
    occupied = field.mo_coeff[:, field.mo_occ > 0]
    profiles = []
    for direction in ((1, 0, 0), (1, 1, 1)):
        unit = np.array(direction) / np.linalg.norm(direction)
        orbitals = ion.eval_gto("GTOval_sph", radius[:, None] * unit) @ occupied
        profiles.append(2 * np.sum(orbitals**2, axis=1))
    # closed subshells must give a spherical density
    assert np.max(np.abs(profiles[0] - profiles[1]) * radius**2) < 1e-3
    count = trapezoid(4 * np.pi * radius**3 * profiles[0], np.log(radius))
    assert abs(count - ion.nelectron) < 0.01
    return profiles[0], count


indium, indium_count = ion_density("In", 3)
phosphorus, phosphorus_count = ion_density("P", 5)


def core_stopping(speed, binding_factor):
    total = 0.0
    for profile in (indium, phosphorus):
        local_wp = np.sqrt(4 * np.pi * np.maximum(profile, 1e-30))
        local_log = stopping_log(speed, binding_factor * local_wp)
        total += trapezoid(4 * np.pi * radius**3 * profile * local_log,
                           np.log(radius))
    return 4 * np.pi * units_density / speed**2 * total


print("TEST CASE: wp = %.2f Hartree, v = %.2f a.u." % (wp_test, v_test))
for k, share in zip((0.3, 1.0, 3.0), time_shares):
    print("time-domain share at k = %.1f /bohr: %.4f" % (k, share))
print("sum rule, integral / (pi wp^2/2): %.6f" % sum_ratio)
print("log at width 0.010 Hartree: %.5f" % log_wide)
print("log at width 0.005 Hartree: %.5f" % log_narrow)
print("log extrapolated to zero width: %.5f" % log_limit)
print("log from arccosh formula: %.5f" % log_formula)
print("threshold speed squared from scan: %.5f a.u." % slowest**2)
print("INP EXAMPLE, proton energy: %.1f MeV" % energy_mev)
print("lattice constant (rough): %.3f nm" % lattice_nm)
print("valence electrons per formula unit: %d" % valence)
print("valence density: %.2f per nm^3" % (density / BOHR_NM**3))
print("plasmon energy: %.2f eV" % (wp * HARTREE_EV))
print("proton speed: %.4f a.u." % v)
print("2 m v^2: %.1f eV" % (2 * v**2 * HARTREE_EV))
print("v^2/wp: %.3f" % (v**2 / wp))
print("lower wave-number limit: %.4f /nm" % (k_low / BOHR_NM))
print("upper wave-number limit: %.2f /nm" % (k_high / BOHR_NM))
print("wave number halving the log: %.3f /nm" % (np.sqrt(2 * wp) / BOHR_NM))
print("log, arccosh formula: %.6f" % log_value)
print("log, ln(2 v^2/wp): %.6f" % log_leading)
for name, value in search_logs.items():
    print("log by root search, %s: %.6f" % (name, value))
print("valence stopping: %.3f eV/nm" % (stopping * FORCE_UNIT))
print("valence stopping: %.5f Hartree/bohr" % stopping)
print("NEGLECTED EFFECTS at %.1f MeV" % energy_mev)
print("Fermi speed: %.4f a.u." % fermi_speed)
print("beta^2 = 3 vF^2/5: %.4f a.u." % beta2)
print("beta^2 from random-phase plasmon: %.4f a.u." % beta2_found)
print("change of log, electron motion: %.4f" % change_motion)
print("optical dielectric constant (rough): %.1f" % optical_epsilon)
print("change of log, pole fitted to dielectric constant: %.4f" % change_gap)
print("plasmon width (rough): %.1f eV" % width_ev)
print("change of log, damping: %.4f" % change_damping)
print("Born parameter Z/v: %.4f" % (1 / v))
print("relativity, v^2/c^2: %.5f" % (v * fine_structure)**2)
print("nuclear/valence prefactor ratio: %.5f" % nuclear_ratio)
print("core electrons counted, In3+ and P5+: %.3f, %.3f"
      % (indium_count, phosphorus_count))
print("STOPPING in eV/nm: valence; core estimate; core with sqrt(2) binding")
for energy in (0.5, 1.0, 2.0):
    speed = np.sqrt(2 * energy * 1e6 / HARTREE_EV / PROTON_MASS)
    valence_part = wp**2 / speed**2 * stopping_log(speed, wp)
    print("%.1f MeV: %.2f; %.2f; %.2f" % (
        energy, valence_part * FORCE_UNIT,
        core_stopping(speed, 1.0) * FORCE_UNIT,
        core_stopping(speed, np.sqrt(2)) * FORCE_UNIT))
print("ALL CHECKS PASSED")
```

Printed output:

```
TEST CASE: wp = 0.50 Hartree, v = 1.20 a.u.
time-domain share at k = 0.3 /bohr: 0.0029
time-domain share at k = 1.0 /bohr: 0.9943
time-domain share at k = 3.0 /bohr: 0.0006
sum rule, integral / (pi wp^2/2): 1.000000
log at width 0.010 Hartree: 1.70375
log at width 0.005 Hartree: 1.71151
log extrapolated to zero width: 1.71927
log from arccosh formula: 1.71933
threshold speed squared from scan: 0.50000 a.u.
INP EXAMPLE, proton energy: 1.0 MeV
lattice constant (rough): 0.587 nm
valence electrons per formula unit: 8
valence density: 158.21 per nm^3
plasmon energy: 14.77 eV
proton speed: 6.3268 a.u.
2 m v^2: 2178.5 eV
v^2/wp: 73.747
lower wave-number limit: 1.6212 /nm
upper wave-number limit: 239.11 /nm
wave number halving the log: 19.689 /nm
log, arccosh formula: 4.993745
log, ln(2 v^2/wp): 4.993791
log by root search, sum of squares: 4.993745
log by root search, wp + k^2/2: 4.980092
log by root search, with electron motion: 4.981923
valence stopping: 18.900 eV/nm
valence stopping: 0.03675 Hartree/bohr
NEGLECTED EFFECTS at 1.0 MeV
Fermi speed: 0.8854 a.u.
beta^2 = 3 vF^2/5: 0.4704 a.u.
beta^2 from random-phase plasmon: 0.4714 a.u.
change of log, electron motion: -0.0118
optical dielectric constant (rough): 9.6
change of log, pole fitted to dielectric constant: -0.0550
plasmon width (rough): 4.0 eV
change of log, damping: -0.1961
Born parameter Z/v: 0.1581
relativity, v^2/c^2: 0.00213
nuclear/valence prefactor ratio: 0.00193
core electrons counted, In3+ and P5+: 46.000, 10.000
STOPPING in eV/nm: valence; core estimate; core with sqrt(2) binding
0.5 MeV: 32.55; 58.25; 45.72
1.0 MeV: 18.90; 44.75; 36.21
2.0 MeV: 10.76; 31.15; 26.74
ALL CHECKS PASSED
```
